# Broken bonds in m-plane and a-plane cleavage of wurtzite GaN: verification in Python

```python
"""
Result under test: in wurtzite GaN the least number of bonds cut per area is
    N_m = 2/(a c) for the m-plane,  N_a = 4/(sqrt(3) a c) for the a-plane,
so N_m/N_a = sqrt(3)/2.
Symbols: a, c hexagonal lattice constants; u internal parameter (the bond
along c has length u c); N bonds cut per area; W = N * bond energy, the work
of separation per crack area (two new surfaces); h critical film thickness.
Geometry is computed with a = 1 and converted to nm for the example.
Axes: x is normal to the a-plane, y to the m-plane, z to the basal plane.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import maximum_flow
from scipy.spatial.distance import cdist
from scipy.special import erfc

ROOT3 = np.sqrt(3.0)
X, Y, Z = 0, 1, 2
BOND_LIMIT = 0.8          # between first and second neighbour distances


def wurtzite(c, u):
    """Rectangular eight-atom cell: positions, charge signs, box edges."""
    columns = [(0, 0, 0), (0.5, ROOT3 / 2, 0),
               (0, 1 / ROOT3, 0.5), (0.5, ROOT3 / 2 + 1 / ROOT3, 0.5)]
    atoms, signs = [], []
    for x, y, z in columns:
        atoms += [(x, y, z * c), (x, y, (z + u) * c)]
        signs += [1.0, -1.0]
    return np.array(atoms), np.array(signs), np.array([1.0, ROOT3, c])


def replicate(crystal, reach):
    atoms, signs, box = crystal
    span = np.ceil(reach / box).astype(int) + 1
    shifts = np.array(list(product(*[range(-s, s + 1) for s in span])))
    positions = (atoms[None, :, :] + (shifts * box)[:, None, :]).reshape(-1, 3)
    return positions, np.tile(signs, len(shifts)), np.repeat(shifts, len(atoms), axis=0)


def crossing_pairs(crystal, axis, height, reach):
    """Pairs joined across a flat cut, per surface cell of the box."""
    positions, signs, shifts = replicate(crystal, reach)
    level = positions[:, axis]
    home = np.all(np.delete(shifts, axis, axis=1) == 0, axis=1)
    lower = home & (level < height) & (level > height - reach)
    upper = (level > height) & (level < height + reach)
    distance = cdist(positions[lower], positions[upper])
    sign_product = np.outer(signs[lower], signs[upper])
    near = distance < reach
    return distance[near], sign_product[near]


def face_area(crystal, axis):
    return np.prod(np.delete(crystal[2], axis))


def bond_density(crystal, axis, height):
    distance, _ = crossing_pairs(crystal, axis, height, BOND_LIMIT)
    return len(distance) / face_area(crystal, axis)


def minimum_cut_density(crystal, axis, cells=5):
    """Least bonds cut by any, also rough, surface: maximum-flow value."""
    atoms, _, box = crystal
    repeats = np.array([2, 2, 2])
    repeats[axis] = cells
    shifts = np.array(list(product(*[range(n) for n in repeats])))
    positions = (atoms[None] + (shifts * box)[:, None]).reshape(-1, 3)
    slices = np.repeat(shifts[:, axis], len(atoms))
    separation = positions[:, None] - positions[None]
    for side in range(3):
        if side != axis:
            period = repeats[side] * box[side]
            separation[:, :, side] -= period * np.round(separation[:, :, side] / period)
    distance = np.linalg.norm(separation, axis=2)
    count = len(positions)
    capacity = np.zeros((count + 2, count + 2), dtype=np.int32)
    capacity[:count, :count] = (distance > 0.1) & (distance < BOND_LIMIT)
    capacity[count, :count][slices == 0] = 1000
    capacity[:count, count + 1][slices == cells - 1] = 1000
    flow = maximum_flow(csr_matrix(capacity), count, count + 1).flow_value
    return flow / (4 * face_area(crystal, axis))


# ---- bond counts from coordinates against the derived densities ----
c_ideal = np.sqrt(8 / 3)
ideal = wurtzite(c_ideal, 3 / 8)
distorted = wurtzite(1.58, 0.385)
positions, _, _ = replicate(ideal, 2.0)
for atom in ideal[0]:
    lengths = np.linalg.norm(positions - atom, axis=1)
    bonds = lengths[(lengths > 0.1) & (lengths < BOND_LIMIT)]
    assert len(bonds) == 4 and np.allclose(bonds, np.sqrt(3 / 8))

WIDE, NARROW, A_GAP = 0.5 / ROOT3, 0.72, 0.25
for crystal in (ideal, distorted):
    c = crystal[2][Z]
    assert np.isclose(bond_density(crystal, Y, WIDE), 2 / c)
    assert np.isclose(bond_density(crystal, Y, NARROW), 4 / c)
    for height in (A_GAP, A_GAP + 0.5):
        assert np.isclose(bond_density(crystal, X, height), 4 / (ROOT3 * c))
    assert np.isclose(minimum_cut_density(crystal, Y), 2 / c)
    assert np.isclose(minimum_cut_density(crystal, X), 4 / (ROOT3 * c))
count_m = bond_density(ideal, Y, WIDE)
count_m_narrow = bond_density(ideal, Y, NARROW)
count_a = bond_density(ideal, X, A_GAP)
count_c = bond_density(ideal, Z, 0.2 * c_ideal)
ratio = count_m / count_a
assert np.isclose(ratio, ROOT3 / 2)
assert count_c < count_m < count_a < count_m_narrow
facet_count = count_m / np.cos(np.pi / 6)
assert np.isclose(facet_count, count_a)


# ---- rigid-ion crystal: Coulomb attraction plus Born repulsion ----
# Every atomic layer parallel to these cuts is neutral, so the smooth part
# of 1/r drops out up to terms exponentially small in the screening length.
def coulomb_work(axis, height, screening):
    distance, sign_product = crossing_pairs(ideal, axis, height, 4.5 * screening)
    energy = np.sum(sign_product * erfc(distance / screening) / distance)
    return -energy / face_area(ideal, axis)


def madelung(screening):
    positions, signs, _ = replicate(ideal, 4.5 * screening)
    distance = np.linalg.norm(positions - ideal[0][0], axis=1)
    near = (distance > 0.1) & (distance < 4.5 * screening)
    potential = np.sum(signs[near] * erfc(distance[near] / screening) / distance[near])
    potential -= 2 / (np.sqrt(np.pi) * screening)
    return -potential * np.sqrt(3 / 8)


coulomb_m = coulomb_work(Y, WIDE, 2.7)
coulomb_a = coulomb_work(X, A_GAP, 2.7)
madelung_constant = madelung(2.7)
assert np.isclose(coulomb_m, coulomb_work(Y, WIDE, 2.2), rtol=1e-4)
assert np.isclose(coulomb_a, coulomb_work(X, A_GAP, 2.2), rtol=1e-4)
assert np.isclose(madelung_constant, madelung(2.2), rtol=1e-4)
born_exponent = 8
repulsion_per_bond = madelung_constant / (4 * born_exponent * np.sqrt(3 / 8))
ionic_m = coulomb_m - count_m * repulsion_per_bond
ionic_a = coulomb_a - count_a * repulsion_per_bond

# ---- film elasticity: same driving force for every vertical crack ----
VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def film_moduli(stiffness, degrees):
    """Rotate about the film normal, free the normal stresses, return M, E'."""
    tensor = np.zeros((3, 3, 3, 3))
    for p, (i, j) in enumerate(VOIGT):
        for q, (k, l) in enumerate(VOIGT):
            for first in ((i, j), (j, i)):
                for second in ((k, l), (l, k)):
                    tensor[first + second] = stiffness[p, q]
    angle = np.radians(degrees)
    turn = np.array([[np.cos(angle), -np.sin(angle), 0],
                     [np.sin(angle), np.cos(angle), 0], [0, 0, 1]])
    tensor = np.einsum('ai,bj,ck,dl,ijkl->abcd', turn, turn, turn, turn,
                       tensor, optimize=True)
    matrix = np.array([[tensor[p + q] for q in VOIGT] for p in VOIGT])
    held, free = [0, 1, 5], [2, 3, 4]
    reduced = matrix[np.ix_(held, held)] - matrix[np.ix_(held, free)] @ np.linalg.solve(
        matrix[np.ix_(free, free)], matrix[np.ix_(free, held)])
    return np.array([reduced[0, 0] + reduced[0, 1], reduced[0, 0]])


C11, C12, C13, C33, C44 = 390.0, 140.0, 100.0, 400.0, 100.0   # GPa, rough
stiffness = np.diag([C11, C11, C33, C44, C44, (C11 - C12) / 2])
stiffness[0, 1] = stiffness[1, 0] = C12
stiffness[:2, 2] = stiffness[2, :2] = C13
biaxial_modulus = C11 + C12 - 2 * C13**2 / C33
strip_modulus = C11 - C13**2 / C33
for degrees in (0, 17, 30):
    assert np.allclose(film_moduli(stiffness, degrees), [biaxial_modulus, strip_modulus])
not_hexagonal = stiffness.copy()
not_hexagonal[5, 5] *= 1.2
assert abs(film_moduli(not_hexagonal, 30)[1] - strip_modulus) > 1.0

# ---- worked example: GaN film on silicon, rough typical parameters ----
a_nm = 0.32
cohesive_eV = 9.0               # per Ga-N pair, four bonds
mismatch_per_K = 2.5e-6
cooling_K = 1000.0
strip_width = 4.0               # relaxed width in film thicknesses
bond_eV = cohesive_eV / 4
density_m, density_a = count_m / a_nm**2, count_a / a_nm**2
to_SI = const.e * 1e18          # eV/nm2 to J/m2
work_m, work_a = density_m * bond_eV * to_SI, density_a * bond_eV * to_SI
strain = mismatch_per_K * cooling_K
stress_GPa = biaxial_modulus * strain


def critical_thickness(work):
    return 2 * work * strip_modulus * 1e9 / (strip_width * (stress_GPa * 1e9)**2)


h_m, h_a = critical_thickness(work_m), critical_thickness(work_a)
for work, h in ((work_m, h_m), (work_a, h_a)):
    # energy balance by summing the elastic work of unloading the strip
    loads = np.linspace(0, stress_GPa * 1e9, 2001)
    strains = loads / (strip_modulus * 1e9)
    released = np.sum((loads[1:] + loads[:-1]) / 2 * np.diff(strains)) * strip_width * h**2
    assert np.isclose(released, work * h, rtol=1e-6)
relaxation_limit = 1 - ratio
stress_limit = np.sqrt(1 / ratio)
assert np.isclose(critical_thickness(work_a) / stress_limit**2, h_m)
thermal_eV = const.k * 300 / const.e

print(f"lattice constant a (rough input): {a_nm:.3f} nm")
print(f"ideal lattice constant c: {c_ideal * a_nm:.4f} nm")
print(f"bond length: {np.sqrt(3 / 8) * a_nm:.4f} nm")
print(f"m-plane wide gap: {a_nm / ROOT3:.4f} nm")
print(f"m-plane narrow gap: {a_nm / (2 * ROOT3):.4f} nm")
print(f"a-plane gap: {a_nm / 2:.4f} nm")
print(f"m-plane surface cell a*c: {c_ideal * a_nm**2:.4f} nm2")
print(f"a-plane surface cell sqrt(3)*a*c: {ROOT3 * c_ideal * a_nm**2:.4f} nm2")
print(f"bonds cut per m cell, wide gap: {count_m * c_ideal:.0f}")
print(f"bonds cut per m cell, narrow gap: {count_m_narrow * c_ideal:.0f}")
print(f"bonds cut per a cell: {count_a * ROOT3 * c_ideal:.0f}")
print(f"bond density m-plane, wide gap: {density_m:.2f} per nm2")
print(f"bond density m-plane, narrow gap: {count_m_narrow / a_nm**2:.2f} per nm2")
print(f"bond density a-plane: {density_a:.2f} per nm2")
print(f"bond density basal plane: {count_c / a_nm**2:.2f} per nm2")
print(f"ratio m/a of bond densities: {ratio:.4f}")
print(f"m-facet zigzag along a-plane: {facet_count / a_nm**2:.2f} per nm2")
print(f"cohesive energy (rough input): {cohesive_eV:.1f} eV per pair")
print(f"energy per bond: {bond_eV:.2f} eV")
print(f"work of separation m-plane: {density_m * bond_eV:.2f} eV/nm2")
print(f"work of separation a-plane: {density_a * bond_eV:.2f} eV/nm2")
print(f"work of separation m-plane: {work_m:.2f} J/m2")
print(f"work of separation a-plane: {work_a:.2f} J/m2")
print(f"energy per new surface, m-plane: {work_m / 2:.2f} J/m2")
print(f"energy per new surface, a-plane: {work_a / 2:.2f} J/m2")
print(f"C11, C12, C13, C33, C44 (rough): {C11:.0f}, {C12:.0f}, {C13:.0f}, {C33:.0f}, {C44:.0f} GPa")
print(f"expansion mismatch (rough input): {mismatch_per_K:.1e} per K")
print(f"cooling interval (rough input): {cooling_K:.0f} K")
print(f"thermal strain: {100 * strain:.3f} percent")
print(f"biaxial modulus M: {biaxial_modulus:.0f} GPa")
print(f"strip modulus E': {strip_modulus:.0f} GPa")
print(f"film stress: {stress_GPa:.3f} GPa")
print(f"relaxed strip width (rough input): {strip_width:.0f} film thicknesses")
print(f"critical thickness m-plane crack: {h_m * 1e9:.0f} nm")
print(f"critical thickness a-plane crack: {h_a * 1e9:.0f} nm")
print(f"ratio m/a of critical thicknesses: {h_m / h_a:.4f}")
print(f"Madelung constant, bond length as unit: {madelung_constant:.4f}")
print(f"Coulomb work m-plane: {coulomb_m:.4f} q^2/(4 pi eps0 a^3)")
print(f"Coulomb work a-plane: {coulomb_a:.4f} q^2/(4 pi eps0 a^3)")
print(f"ratio m/a, Coulomb part alone: {coulomb_m / coulomb_a:.4f}")
print(f"Born repulsion exponent (rough input): {born_exponent}")
print(f"rigid-ion work m-plane: {ionic_m:.4f} q^2/(4 pi eps0 a^3)")
print(f"rigid-ion work a-plane: {ionic_a:.4f} q^2/(4 pi eps0 a^3)")
print(f"ratio m/a, rigid-ion crystal: {ionic_m / ionic_a:.4f}")
print(f"a-plane relaxation cancelling the gap (m unrelaxed): {100 * relaxation_limit:.1f} percent")
print(f"stress ratio a/m that reverses preference: {stress_limit:.4f}")
print(f"thermal energy at 300 K over bond energy: {100 * thermal_eV / bond_eV:.2f} percent")
print(f"bond-density change from in-plane strain: {100 * (1 - 1 / (1 + strain)):.2f} percent")
print("all assertions hold")
```

It prints:

```
lattice constant a (rough input): 0.320 nm
ideal lattice constant c: 0.5226 nm
bond length: 0.1960 nm
m-plane wide gap: 0.1848 nm
m-plane narrow gap: 0.0924 nm
a-plane gap: 0.1600 nm
m-plane surface cell a*c: 0.1672 nm2
a-plane surface cell sqrt(3)*a*c: 0.2896 nm2
bonds cut per m cell, wide gap: 2
bonds cut per m cell, narrow gap: 4
bonds cut per a cell: 4
bond density m-plane, wide gap: 11.96 per nm2
bond density m-plane, narrow gap: 23.92 per nm2
bond density a-plane: 13.81 per nm2
bond density basal plane: 11.28 per nm2
ratio m/a of bond densities: 0.8660
m-facet zigzag along a-plane: 13.81 per nm2
cohesive energy (rough input): 9.0 eV per pair
energy per bond: 2.25 eV
work of separation m-plane: 26.91 eV/nm2
work of separation a-plane: 31.07 eV/nm2
work of separation m-plane: 4.31 J/m2
work of separation a-plane: 4.98 J/m2
energy per new surface, m-plane: 2.16 J/m2
energy per new surface, a-plane: 2.49 J/m2
C11, C12, C13, C33, C44 (rough): 390, 140, 100, 400, 100 GPa
expansion mismatch (rough input): 2.5e-06 per K
cooling interval (rough input): 1000 K
thermal strain: 0.250 percent
biaxial modulus M: 480 GPa
strip modulus E': 365 GPa
film stress: 1.200 GPa
relaxed strip width (rough input): 4 film thicknesses
critical thickness m-plane crack: 546 nm
critical thickness a-plane crack: 631 nm
ratio m/a of critical thicknesses: 0.8660
Madelung constant, bond length as unit: 1.6413
Coulomb work m-plane: 0.2748 q^2/(4 pi eps0 a^3)
Coulomb work a-plane: 0.2826 q^2/(4 pi eps0 a^3)
ratio m/a, Coulomb part alone: 0.9724
Born repulsion exponent (rough input): 8
rigid-ion work m-plane: 0.1722 q^2/(4 pi eps0 a^3)
rigid-ion work a-plane: 0.1641 q^2/(4 pi eps0 a^3)
ratio m/a, rigid-ion crystal: 1.0492
a-plane relaxation cancelling the gap (m unrelaxed): 13.4 percent
stress ratio a/m that reverses preference: 1.0746
thermal energy at 300 K over bond energy: 1.15 percent
bond-density change from in-plane strain: 0.25 percent
all assertions hold
```
